\section*{Fractional pseudohydrogen charges for Ga and As dangling bonds on GaAs slabs}

\section{Problem}

A GaAs surface can be modelled with a slab a few nanometres thick. Its atoms keep their bulk positions, and every bond cut by a face is closed with a pseudohydrogen: a fictitious neutral atom with one orbital, nuclear charge $Ze$ and $Z$ electrons. $Z$ need not be an integer.

Each atom in zincblende GaAs has four neighbours of the other species. Gallium has valence $V=3$ and arsenic $V=5$; the filled Ga $3d$ shell belongs to the core. Assume spin-paired electrons, no reconstruction, and caps that leave no state in the gap.

(a) Which $Z$ saturates a cut bond on Ga, and which on As? (b) On a (111) slab with one Ga face and one As face, does the total electron number fix both charges? (c) What happens if ordinary hydrogen, $Z=1$, is used?

Rough values for the example are a lattice constant $a=0.565$ nm, an electronic relative permittivity $\varepsilon_r=11$ and a temperature of 300 K. The polar slab has 12 Ga--As bilayers and is $L=3.67$ nm thick between its outer atomic planes.

\section{First estimate by scaling}

A bond holds two electrons and joins two neutral partners, so each brings about one. This suggests $Z\approx1$. The valences differ from their mean, four, by one electron, and that difference is spread over four bonds. The estimate is therefore uncertain by about $1/4$.

Electrostatics shows whether this matters. Let the charge on each polar face be wrong by $\pm\delta e$ per surface cell of area $A$. By Gauss's law the screened field is
\begin{equation}
E\sim\frac{\delta e}{\varepsilon_0\varepsilon_r A}.
\label{eq:scale}
\end{equation}
The slab can remain insulating only if the potential energy drop $eEL$ does not greatly exceed the gap $E_g$. Setting $eEL=E_g$ gives the tolerable error
\begin{equation}
\delta_c\sim\frac{\varepsilon_0\varepsilon_r A E_g}{e^2L}.
\end{equation}
The (111) surface cell has $A=\sqrt3a^2/4=0.138$ nm$^2$, and the model gap used below is 1.44 eV. With $e/\varepsilon_0=18.1$ V\,nm,
\begin{equation}
\delta_c\sim\frac{11\times0.138\times1.44}{18.1\times3.67}\approx0.03 .
\end{equation}
An uncertainty of $1/4$ is several times too large. The fractional part of $Z$ is needed.

\section{Solution by bond counting}

\subsection{One bond}

The four bonds of a bulk atom are equivalent, so an atom of valence $V$ supplies $V/4$ electrons to each. A bulk bond receives $3/4+5/4=2$ electrons, which fill its bonding state.

At a cut bond the missing neighbour's share must come from the cap. Neutrality makes its electron number equal to its nuclear charge in units of $e$, so
\begin{equation}
\frac V4+Z=2
\quad\Longrightarrow\quad
Z=2-\frac V4=\frac{8-V}{4}.
\label{eq:rule}
\end{equation}
Hence
\begin{equation}
Z_{\mathrm{Ga}}=2-\frac34=\frac54,
\qquad
Z_{\mathrm{As}}=2-\frac54=\frac34 .
\end{equation}
The cap on Ga replaces an As neighbour and supplies the As share; the cap on As supplies the Ga share. In the limit $V=4$, a group-IV crystal, the rule gives $Z=1$, and ordinary hydrogen is the right cap.

\subsection{A slab with two equal faces}

Take a (001) slab with $m$ As planes, $m+1$ Ga planes and one atom per plane in the surface cell. Each outer Ga atom has two cut bonds, so there are four caps. Every bond, including a bond to a cap, contains one Ga atom. There are thus $4(m+1)$ bonds, and filling them requires
\begin{align}
3(m+1)+5m+4Z&=2\times4(m+1),\\
8m+3+4Z&=8m+8,\\
Z&=\frac54 .
\end{align}
With As on both faces the roles of 3 and 5 are exchanged:
\begin{equation}
5(m+1)+3m+4Z=8m+8
\quad\Longrightarrow\quad Z=\frac34 .
\end{equation}

\subsection{The polar slab}

A (111) slab of $N$ bilayers has three bonds inside each bilayer, one between successive bilayers and one cap bond on each face:
\begin{equation}
3N+(N-1)+2=4N+1
\end{equation}
bonds per cell. Each bilayer supplies $3+5=8$ electrons, so
\begin{equation}
8N+Z_{\mathrm{Ga}}+Z_{\mathrm{As}}=2(4N+1)
\quad\Longrightarrow\quad
Z_{\mathrm{Ga}}+Z_{\mathrm{As}}=2 .
\end{equation}
Only the sum is fixed, and $1+1$ satisfies it as well as $5/4+3/4$. The answer to (b) is no. The missing condition is that the isolated slab, with no external field, has no average field in its interior.

To apply it, number the bilayers from the As face. Within a bilayer the As plane comes first. Let a bulk bond place $2f$ electrons on As and $2(1-f)$ on Ga; $f$ measures its polarity. Write $C$ for the total charge per cell, in units of $e$, at and below a given plane. The field above that plane, averaged over the surface cell, is $Ce/(\varepsilon_0A)$. No $\varepsilon_r$ appears because $C$ contains all the charge.

Consider the As plane of an interior bilayer $m$. The nuclei, each with its core, contribute $Z_{\mathrm{As}}+8(m-1)+5$. The bonds lying wholly at or below this plane are $m$ vertical ones, including the cap bond, and $3(m-1)$ oblique ones. They hold $2(4m-3)$ electrons. Three more bonds lead upward, with $2f$ electrons each at their As ends. Therefore
\begin{align}
C_1&=Z_{\mathrm{As}}+8m-3-2(4m-3)-6f\nonumber\\
&=Z_{\mathrm{As}}+3-6f .
\end{align}
At the Ga plane of the same bilayer the nuclei contribute $Z_{\mathrm{As}}+8m$. There are now $m+3m=4m$ complete bonds, and one vertical bond leads upward with $2(1-f)$ electrons at its Ga end:
\begin{align}
C_2&=Z_{\mathrm{As}}+8m-8m-2(1-f)\nonumber\\
&=Z_{\mathrm{As}}-2+2f .
\end{align}

The vertical bond spans its full length $d$ between planes. An oblique bond makes an angle with the normal whose cosine is $1/3$, so the spacing inside a bilayer is $d/3$. The regions with charges $C_1$ and $C_2$ have lengths in the ratio $1:3$. Their average is
\begin{align}
\overline C&=\frac{C_1+3C_2}{4}\nonumber\\
&=\frac{Z_{\mathrm{As}}+3-6f+3Z_{\mathrm{As}}-6+6f}{4}
=Z_{\mathrm{As}}-\frac34 .
\label{eq:mean}
\end{align}
Zero average field requires $Z_{\mathrm{As}}=3/4$, and the sum rule then gives $Z_{\mathrm{Ga}}=5/4$. The bond polarity has cancelled. The polarity of the As--cap bond never entered, because that bond lies wholly below the interior planes. Equal electron sharing in \eqref{eq:rule} is thus a way of assigning electrons to atoms; it does not require a nonpolar bond.

\section{Diagonalization of model slabs}

The bond picture assigns electrons to bonds in advance. A nearest-neighbour $sp^3s^*$ tight-binding model does not. Its rounded $(s,p,s^*)$ levels are $(-8.3,1.0,8.6)$ eV on As and $(-2.7,3.7,6.7)$ eV on Ga. The hoppings are $ss\sigma=-1.6$, $pp\sigma=3.0$ and $pp\pi=-0.8$ eV. The $sp\sigma$ values are 1.9 eV from As $s$ to Ga $p$, 2.5 eV from Ga $s$ to As $p$, and 2.1 eV from either $s^*$ to the other atom's $p$. Cap levels are $-3$ eV on Ga and $+3$ eV on As, with $ss\sigma=-3.0$ and $sp\sigma=3.5$ eV to the surface atom. The bulk gap is 1.44 eV.

For a (001) slab of 9 Ga and 8 As planes, 36 states lie below midgap at each point of an $8\times8$ wave-vector mesh. The atoms supply $9\times3+8\times5=67$ electrons, so
\begin{equation}
Z=\frac{2\times36-67}{4}=1.25 .
\end{equation}
With 8 Ga and 9 As planes the number of states is again 36, the atoms supply 69 electrons, and $Z=(72-69)/4=0.75$. Without caps, each slab has on average about two levels per wave vector in the bulk gap. With caps, no level on the mesh lies in the central half of that gap.

For the 12-bilayer polar slab, the plane charges were computed from the occupied states on a $12\times12$ mesh, and $Z_{\mathrm{As}}$ was chosen to cancel the average interior field. The result is 0.7500, leaving 1.2500 for Ga. Setting both cap levels to zero raises the electron number on the As cap from 0.58 to 0.93 but leaves both $Z$ values unchanged to four decimals. Lowering the As levels by 1 eV, with the original cap levels, raises the charge of a central Ga atom from $+0.20e$ to $+0.51e$, again without changing $Z$. This is the cancellation found in \eqref{eq:mean}.

\section{Comparison of estimate and solution}

The estimate $Z\approx1$ is 20\% below the value for Ga and 33\% above that for As, relative to the correct values. The expected uncertainty of $1/4$ was the right size; counting supplies its sign.

On the (001) slab with Ga faces, four ordinary hydrogens bring 4 electrons where 5 are needed. One electron per cell is missing, which amounts to half an electron for each face. The surface cell area is $a^2/2=0.160$ nm$^2$, so the hole density is
\begin{equation}
\frac{0.5}{0.160\ \mathrm{nm}^2}
=3.1\times10^{14}\ \mathrm{cm}^{-2}
\end{equation}
per face. The Fermi level lies about 0.5 eV inside the valence band. With As faces the same density of electrons is in excess, and the Fermi level lies about 0.2 eV inside the conduction band. This depth is a model value: the slab's conduction edge lies away from $\Gamma$, and the model's bulk L valley is only 0.13 eV above $\Gamma$, against about 0.3 eV in GaAs. These depths are for fixed bands, in which the carriers lie mostly inside the slab. The band bending that would draw them towards the charged faces is left out.

On the polar slab, \eqref{eq:mean} gives $\overline C=1-3/4=1/4$ for $Z=1$. The face charge is 29 $\mu$C/cm$^2$, and with electronic screening
\begin{equation}
E=\frac{0.25\times18.1}{11\times0.138}\ \mathrm{V/nm}
\approx3.0\ \mathrm{V/nm}=30\ \mathrm{MV/cm}.
\end{equation}
The potential energy drop equals the bulk gap after only $1.44/3.0\approx0.48$ nm. With this field imposed on the model, the gap falls from 2.26 to 1.81 eV for 2 bilayers and from 1.83 eV to about zero for 4. For 8 bilayers it changes from 1.64 eV to a negative value, which means that the bands overlap. For 3 bilayers a gap of about 0.9 eV remains. The gap thus closes between 3 and 4 bilayers, at a thickness between about 0.7 and 1.1 nm. The scaling length of 0.48 nm gives the order of magnitude but is about half the thickness at closure. It uses the bulk gap, while confinement widens the gap of a thin slab. It also places the band-edge states on the outer planes, while they extend into the slab and feel only part of the drop: 4 bilayers need a drop of about 3 eV to close a field-free gap of 1.83 eV.

\section{What the count leaves out}

The correct charges remove the field due to face charge. They do not make the two faces alike. The model slab has a potential step of 9.8 V before screening, or 0.9 V if divided by $\varepsilon_r$. Its charges are not self-consistent, and the step depends strongly on the chosen cap levels, which can even reverse its sign. These numbers illustrate the effect; they do not predict its size for GaAs. In a periodically repeated cell with vacuum thickness $L_v$, the potential must return to its starting value. The vacuum field is $\varepsilon_r$ times the slab field, which gives
\begin{equation}
E=\frac{|\Delta\phi|}{L_s+\varepsilon_rL_v}.
\end{equation}
Here $L_s=3.98$ nm includes the caps. For $L_v=1.5$ nm the unscreened step gives 4.8 MV/cm, enough for a drop of 1.9 V across the slab; the reduced step gives about 0.4 MV/cm. A dipole correction, which restores the condition of an isolated slab, can therefore be needed even with the right $Z$; how much it matters depends on the actual step, which this model does not predict.

Three other effects can be given sizes. An error of 0.01 in $Z$ on the polar faces, with opposite signs, produces 1.2 MV/cm. A cap--cap hopping of $-1$ eV changes the (001) gaps by less than 0.04 eV. Neighbouring caps are only 0.146 nm apart, however, so $-3$ to $-5$ eV is more realistic; at $-5$ eV the gaps fall by about 0.24 eV. The count is unchanged in all these cases. The thermal factor $\exp(-E_g/2k_BT)$ is $8\times10^{-13}$ at 300 K.

The lattice constant and gap are close to those of real GaAs, but no real nucleus has charge $5/4$ or $3/4$. These caps are a device for the unused face of a slab, not a recipe for wet passivation. The 30 MV/cm field is far above the breakdown field of bulk GaAs, roughly 0.4 MV/cm. That value describes avalanche breakdown over much longer paths; in a film this thin the limit considered here is band overlap. Once the drop exceeds the gap, charge can move between the faces. This transfer lowers the field. A drop equal to the bulk gap would leave $1.44/3.67\approx0.4$ V/nm, or 4 MV/cm, in the 3.67 nm slab. That is a rough lower estimate, because the transferred carriers also fill bands and are confined near the faces, and both effects raise the drop above the gap. In the model the bands of this slab begin to overlap only at about 0.6 V/nm, a drop of 2.3 eV. Real surfaces also reconstruct and bind oxygen or other species, which changes the number and kind of bonds. The count must then be made for the actual structure, while \eqref{eq:rule} still applies to each remaining cut bond of a fourfold-coordinated atom whose other bonds are bulk-like. The main computed values are listed in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
lattice constant = 0.565 nm; cap bond = 0.155 nm
bulk model: valence top 0.046 eV, conduction bottom 1.486 eV
bulk model gap = 1.439 eV
bond rule: Z on Ga = 1.25 e, on As = 0.75 e
(001) Ga faces: 9 Ga, 8 As, 4 caps per cell
  thickness 2.260 nm; core charge 67 e
  states below midgap = 36; Z from count = 1.2500 e
  capped slab gap = 1.714 eV
  slab gap with -1 eV cap-cap hopping = 1.680 eV
  bare slab: 2.00 levels in bulk gap per k point
  Z=1 caps: excess electrons per cell = -1
  Z=1 caps: carriers per face = 3.13e+14 cm^-2
  Z=1 caps: Fermi level inside band by 0.45 eV
(001) As faces: 8 Ga, 9 As, 4 caps per cell
  thickness 2.260 nm; core charge 69 e
  states below midgap = 36; Z from count = 0.7500 e
  capped slab gap = 1.741 eV
  slab gap with -1 eV cap-cap hopping = 1.734 eV
  bare slab: 2.02 levels in bulk gap per k point
  Z=1 caps: excess electrons per cell = +1
  Z=1 caps: carriers per face = 3.13e+14 cm^-2
  Z=1 caps: Fermi level inside band by 0.23 eV
(111) slab: 12 bilayers, 3.670 nm thick
  reference: Z_As 0.7500 e, Z_Ga 1.2500 e
    central Ga charge +0.203 e; electrons on As cap 0.577
  cap levels at 0 eV: Z_As 0.7500 e, Z_Ga 1.2500 e
    central Ga charge +0.203 e; electrons on As cap 0.927
  As levels 1 eV lower: Z_As 0.7500 e, Z_Ga 1.2500 e
    central Ga charge +0.509 e; electrons on As cap 0.502
  Z_Ga + Z_As from total count = 2 e
surface cell area (111) = 0.1382 nm^2; eps_r = 11
Z=1 on (111): face charge 0.25 e/cell, 29.0 uC/cm2
Z=1 on (111): screened field = 29.8 MV/cm
thickness where the drop equals bulk gap = 0.48 nm
  2 bilayers: gap 2.26 eV without field, 1.81 eV with it
  4 bilayers: gap 1.83 eV without field, 0.00 eV with it
  8 bilayers: gap 1.64 eV without field, -1.26 eV with it
potential step, fractional caps: unscreened -9.83 V, divided by eps_r -0.89 V
field from unscreened step, 1.5 nm vacuum = 4.80 MV/cm
field from an error of 0.01 e in Z = 1.19 MV/cm
exp(-gap/2kT) at 300 K = 8.1e-13
\end{verbatim}
